Dear colleague,

A π pulse that inverts every spin of a weakly coupled system reverses the evolution under the chemical shifts and leaves the evolution under the couplings running. From this I derive the J modulation of your spin echo and the removal of the splittings from the indirect dimension of a constant-time experiment. I then put in numbers for a three-spin model of ³¹P in aqueous triphosphate.

1. Premises and conventions

Take a molecule with N spin-1/2 nuclei of one isotope in an isotropic liquid. The spin operators are dimensionless and obey [Iₖx, Iₖy] = iIₖz with its cyclic permutations. Operators of different spins commute, and Iₖx² = Iₖy² = Iₖz² = 1/4. I write Fx, Fy, Fz for the components of the total spin, and Iₖ⁺ = Iₖx + iIₖy. Hamiltonians are divided by ħ, so that a constant H carries the density operator σ in a time t into UσU†, with U = exp(−iHt). In the rotating frame the Hamiltonian is

H = Σₖ Ωₖ Iₖz + 2π Σ(j<k) Jⱼₖ Iⱼ·Iₖ,   (1)

with the offsets Ωₖ in radians per second and the scalar couplings Jⱼₖ in hertz. The results hold under five premises.

(a) The spins fall into groups of magnetically equivalent nuclei. The members of a group have the same offset and the same coupling to any given spin outside the group. A group may consist of one spin. Offsets and couplings are constant in time, and the static field is homogeneous.

(b) The coupling between groups is weak: their offset differences are large compared with 2π times the couplings. The transverse part of Iⱼ·Iₖ then connects states whose Zeeman frequencies differ by the large amount Ωⱼ − Ωₖ. I work to first order in the coupling between groups, which leaves its diagonal part IⱼzIₖz.

(c) The pulses are instantaneous rotations of all N spins through the nominal angle. The refocusing pulse is applied along x and has the propagator R = exp(−iπFx).

(d) Every operator that is transverse in one spin, whether or not it is multiplied by z operators of other spins, decays with one common time constant T₂. Relaxation then multiplies the transverse part of σ by exp(−t/T₂). Longitudinal magnetization that regrows stays longitudinal under R and gives no signal.

(e) The spins start from equilibrium at high temperature, where the deviation of σ from a multiple of the identity is proportional to Fz. A π/2 pulse along y turns this into Fx. Dropping the identity and the constant of proportionality, I take σ(0) = Fx.

The receiver records the trace of σ with Σₖ Iₖ⁺. I normalize the contribution of spin 1 as

s = Tr(σ I₁⁺)/Tr(I₁x²),   (2)

so that σ = I₁x gives s = 1 and σ = I₁y gives s = i.

2. Couplings within a group drop out

Under (a) and (b) the Hamiltonian is H = H_Z + H_J + K, where

H_Z = Σₖ Ωₖ Iₖz,   H_J = 2π Σ′ Jⱼₖ IⱼzIₖz.   (3)

The primed sum runs over pairs of spins in different groups, and K collects the full terms 2πJⱼₖ Iⱼ·Iₖ of the pairs within a group. For such a pair,

[Iⱼ·Iₖ, Iⱼz + Iₖz] = −iIⱼyIₖx + iIⱼxIₖy − iIⱼxIₖy + iIⱼyIₖx = 0,

and cyclic permutation gives the same for the x and y components. Hence K commutes with every component of the total spin of every group. By premise (a), H_Z, H_J, R and σ(0) are all built from these group totals, so K commutes with each of them. Every factor exp(−iKt) in a propagator can therefore be moved until it acts directly on σ(0), which it leaves unchanged. We may omit K altogether.

The remaining evolution is linear, so it suffices to follow one term of Fx, say I₁x, and to add the others at the end. If spin 1 has equivalent companions, the operator equations below describe the physical state once they are summed over its group. By the partners of spin 1 I mean the spins outside its group, and I abbreviate J₁ₖ as Jₖ.

3. The propagator of the sequence

Let the spins evolve for a time τ, apply R, and let them evolve for a further time τ′. Define

T = τ + τ′,   t₁ = τ′ − τ.   (4)

Then τ = (T − t₁)/2 and τ′ = (T + t₁)/2, and t₁ can take any value from −T to T. The ordinary echo has t₁ = 0. Moving the pulse earlier by some interval at fixed T raises t₁ by twice that interval. The propagator is

U = exp[−i(H_Z + H_J)τ′] R exp[−i(H_Z + H_J)τ].

A rotation through π about x keeps each Iₖx and changes the sign of each Iₖy and Iₖz. Each term of H_Z contains one z operator and each term of H_J contains two, so

R H_Z R† = −H_Z,   R H_J R† = H_J.   (5)

Insert R†R = 1 to the right of the last exponential in U. Applying (5) to each term of its power series gives

U = exp[−i(H_Z + H_J)τ′] exp[−i(−H_Z + H_J)τ] R.

Both H_Z and H_J are made of z operators and commute, so the exponents add:

U = exp(−iH_Z t₁) exp(−iH_J T) R.   (6)

The shifts act for the difference of the two delays, and the couplings act for their sum. The factor R acts first and leaves I₁x unchanged, so it plays no further part.

4. The echo of two spins

Put t₁ = 0 and take a single partner, spin 2, with coupling J. The offsets disappear from (6), and H_J T = θC with θ = πJT and C = 2I₁zI₂z. Using 4I₂z² = 1, the two commutators we need are

[C, I₁x] = i 2I₁yI₂z,
[C, 2I₁yI₂z] = 4I₂z² [I₁z, I₁y] = −iI₁x.

The operator σ(θ) = exp(−iθC) I₁x exp(iθC) obeys dσ/dθ = −i[C, σ], and by these commutators it stays in the plane spanned by I₁x and 2I₁yI₂z. Write σ = a I₁x + b 2I₁yI₂z. Then da/dθ = −b and db/dθ = a, with a = 1 and b = 0 at the start, so a = cos θ and b = sin θ. Apart from the relaxation factor exp(−T/T₂), the echo therefore performs

I₁x → I₁x cos(πJT) + 2I₁yI₂z sin(πJT).   (7)

The first term is the in-phase part. The second is the antiphase part: its transverse magnetization points along +y or −y according to the state of spin 2. Since I₂z is traceless, this term contributes nothing to (2) at the top of the echo. The echo amplitude is cos(πJT) exp(−T/T₂), which vanishes at T = 1/(2|J|) and is inverted at T = 1/|J|.

5. Any number of partners and any position of the pulse

Return to (6) with general t₁. The terms of H_Z and H_J that do not contain spin 1 commute with I₁x and with all the other terms, so they cancel between U and U†. What remains is exp(−iΦI₁z), with

Φ = Ω₁t₁ + 2πT Σₖ Jₖ Iₖz.   (8)

The operator Φ commutes with every operator of spin 1. On a state in which each partner has a definite quantum number mₖ = ±1/2 it is a number, and exp(−iΦI₁z) is a rotation of spin 1 about z through that angle. These states form a basis, so with relaxation included

σ(T) = (I₁x cos Φ + I₁y sin Φ) exp(−T/T₂).   (9)

This operator is transverse in spin 1 and in no other spin, so its trace with Iₖ⁺ vanishes for k ≠ 1, and (2) is its whole signal. Inserting (9) into (2) gives exp(−T/T₂) times the average of exp(iΦ) over the partner states, all with equal weight. The exponential is a product with one factor for each partner, and the mₖ run independently through their two values. Partner k thus contributes

[exp(iπJₖT) + exp(−iπJₖT)]/2 = cos(πJₖT).

The signal at the end of the period T is therefore

s(t₁) = A(T) exp(iΩ₁t₁),
A(T) = exp(−T/T₂) Πₖ cos(πJₖT).   (10)

The in-phase amplitude A is even in each coupling and so does not depend on their signs. For n equivalent partners with a common coupling J it becomes

A(T) = cosⁿ(πJT) exp(−T/T₂).   (11)

To see where the rest of the coherence goes, take two equivalent partners, spins 2 and 3, and t₁ = 0. Because 2Iₖz has the eigenvalues ±1, we have cos(2θIₖz) = cos θ and sin(2θIₖz) = 2Iₖz sin θ. The addition theorems applied to (9) then give, apart from relaxation,

I₁x → I₁x cos²θ + (2I₁yI₂z + 2I₁yI₃z) sin θ cos θ − 4I₁xI₂zI₃z sin²θ.   (12)

At θ = π/2 the in-phase part is zero and the coherence is entirely in the doubly antiphase term.

6. Constant-time decoupling

Now hold T fixed and step t₁ by moving the pulse. In (10) the couplings and T₂ enter only through the constant A(T), while the offset modulates the signal as exp(iΩ₁t₁).

The antiphase terms do not spoil this when you go on to acquire data. Free evolution for a time t₂ after T adds Ω₁t₂ + 2πt₂ Σₖ JₖIₖz to Φ, and the same average as before gives

s(t₁, t₂) = exp(iΩ₁t₁) × exp(iΩ₁t₂) exp[−(T + t₂)/T₂] Πₖ cos[πJₖ(T + t₂)].   (13)

This is exp(iΩ₁t₁) times a function of t₂ that does not contain t₁. Every line of the multiplet of spin 1 therefore appears at the single frequency Ω₁ in the indirect dimension.

The splitting survives in the direct dimension. For n equivalent partners the binomial theorem gives

cosⁿ[πJ(T + t₂)] = 2⁻ⁿ Σₚ C(n, p) exp(i2πJMT) exp(i2πJMt₂),   (14)

where C(n, p) is the binomial coefficient, p runs from 0 to n, and M = p − n/2. The line at Ω₁ + 2πJM has its binomial weight and has acquired the phase 2πJMT. The factor cosⁿ(πJT) is the sum of these weighted phase factors, so a zero of A is a cancellation among lines that are each still present. If |J|T is a whole number m, all the phase factors equal (−1)ⁿᵐ, and the multiplet is purely in phase.

The decoupling requires the pulse to invert the partners as well. If it missed the group of partner k, the term I₁zIₖz would change sign in (5), as the shifts do, and would act for the time t₁ in (6). Its factor in (10) would become cos(πJₖt₁). That coupling would then leave the centred echo unmodulated and would split the line in the indirect dimension.

To find the line shape, transform (10) over the whole available range of t₁, without a weighting function:

S(ω) = ∫ s(t₁) exp(−iωt₁) dt₁, taken from −T to T,

S(ω) = 2T A(T) (sin x)/x,   x = (ω − Ω₁)T.   (15)

The line is real and centred on Ω₁. It falls to half height at x = ±x₀, where x₀ = 1.895 is the positive root of (sin x)/x = 1/2. The full width at half height is 2x₀/T in angular frequency, or in hertz

W = x₀/(πT).   (16)

Thus T sets the width, while the couplings and T₂ affect the signed height through A. For comparison, putting T = t₁ = 0 in (13) gives the ordinary free induction decay. The transform of exp(−t₂/T₂) over positive t₂ has the real part T₂/(1 + δ²T₂²) at an angular frequency δ from the line centre. The ordinary multiplet therefore consists of n + 1 Lorentzian lines of width 1/(πT₂) in hertz, with its outer lines n|J| apart.

7. Choosing T

By (16) a longer T narrows the line. By (11) it lowers the envelope exp(−T/T₂) of the amplitude, and T must avoid the zeros of the cosine. Take J > 0, which loses nothing because A is even in J. Between two neighbouring zeros,

d ln|A|/dT = −nπJ tan(πJT) − 1/T₂.

The second derivative, −nπ²J²/cos²(πJT), is negative, and |A| vanishes at both ends of the interval, so there is one maximum in it. Setting the first derivative to zero gives tan(πJT) = −ε, with ε = 1/(nπJT₂). The maximum belonging to the interval around m/J, for m = 1, 2, …, lies at

Tₘ = m/J − (arctan ε)/(πJ).   (17)

There cos²(πJTₘ) = 1/(1 + ε²), so that

|A(Tₘ)| = (1 + ε²)^(−n/2) exp(−Tₘ/T₂).   (18)

Relaxation moves each maximum to a time shorter than m/J.

8. A model of the ³¹P echo of triphosphate

Represent the phosphorus nuclei of aqueous triphosphate by a chain of three spins 1/2: one central spin and two equivalent terminal spins. I assume a two-bond coupling J = 19 Hz between the centre and each end, a relaxation time T₂ = 200 ms, and offsets Ω/2π of −1200 Hz for the centre and 1200 Hz for the ends. All four values are assumed parameters, and the results are those of the model. The ratio of J to the offset difference is 0.0079, in keeping with premise (b). By section 2 the coupling between the two ends needs no value.

The central spin has n = 2. Each terminal spin has n = 1, since the other end belongs to its own group. Equation (11) gives the following amplitudes per spin.

JT      T (ms)    A, centre    A, each end
1/4     13.2      0.468        0.662
1/2     26.3      0            0
3/4     39.5      0.410        -0.580
1       52.6      0.769        -0.769
2       105.3     0.591        0.591

At JT = 1/2 both in-phase amplitudes vanish. By (14) the two lines of the terminal doublet then have the phases ±π/2, and the outer lines of the central triplet are inverted relative to its middle line. At JT = 1 both multiplets are in phase again, the triplet upright and the doublet inverted.

For the constant-time experiment, (17) with m = 1 puts the largest amplitude at 51.9 ms for the centre and at 51.2 ms for the ends. By (18) these amplitudes exceed those at T = 1/J by 0.18 and 0.35 percent. The common choice T = 1/J = 52.6 ms thus loses less than one percent for either group and gives pure in-phase multiplets.

With this T, stepping t₁ from −T to T gives you two lines in the indirect dimension. The central triplet, whose outer lines are 38 Hz apart in the ordinary spectrum, becomes one positive line at −1200 Hz with amplitude 0.769. The terminal doublet becomes one negative line at 1200 Hz with amplitude -1.537, both spins counted. By (16) each line is 11.5 Hz wide, which is less than J and more than the Lorentzian width of 1.59 Hz of a single multiplet component. If you double T to 105.3 ms, both lines are positive and their width halves to 5.73 Hz, while the magnitude of the amplitude per spin falls from 0.769 to 0.591.